# Apparent permittivity of conducting grains separated by thin insulating boundaries: a numerical check

```python
"""Apparent permittivity of conducting grains with thin insulating boundaries.

Result under test: eps_app = eps_b * (d + t) / t at low frequency, where
d = grain size, t = boundary thickness, eps_b = boundary permittivity.
Also tested: the relaxation of the two-layer stack, the cubic-grain geometry,
and the reduction of eps_app by screening or depletion layers in the grains.
Permittivities are relative to vacuum; time factor exp(+i omega t); SI inside.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

e, kB, eps0 = const.e, const.k, const.epsilon_0
hbar, m_e = const.hbar, const.m_e

# Rough typical parameters of a calcium copper titanate ceramic
d, t = 10e-6, 10e-9
eps_g, eps_b = 100.0, 50.0
sig_g, sig_b = 1.0, 1e-7
donors = 1e25
barrier = 0.7
temp, temp_hot = 300.0, 358.15
periods, area, volts = 100, 1e-4, 1.0
breakdown = 1e8
L = d + t
VT = kB * temp / e

# Ideal low-frequency estimate
eps_app = eps_b * L / t
thickness = periods * L
capacitance = eps0 * eps_app * area / thickness


def complex_eps(eps, sigma, omega):
    return eps - 1j * sigma / (omega * eps0)


def stack_eps(omega, sigma_boundary=sig_b):
    """Series connection of the two layers from current continuity."""
    return L / (d / complex_eps(eps_g, sig_g, omega)
                + t / complex_eps(eps_b, sigma_boundary, omega))


# Debye form of the stack against the direct series connection
tau = eps0 * (eps_g * t + eps_b * d) / (sig_g * t + sig_b * d)
eps_inf = L / (d / eps_g + t / eps_b)
eps_s = (L * (d * eps_g / sig_g**2 + t * eps_b / sig_b**2)
         / (d / sig_g + t / sig_b)**2)
sig_dc = L / (d / sig_g + t / sig_b)
for freq in np.logspace(0, 9, 19):
    w = 2 * np.pi * freq
    debye = (eps_inf + (eps_s - eps_inf) / (1 + 1j * w * tau)
             + sig_dc / (1j * w * eps0))
    assert abs(debye / stack_eps(w) - 1) < 1e-8
f_relax = 1 / (2 * np.pi * tau)
f_leak = sig_b / (2 * np.pi * eps0 * eps_b)
w_kHz, w_10MHz = 2 * np.pi * 1e3, 2 * np.pi * 1e7
eps_kHz, eps_10MHz = stack_eps(w_kHz), stack_eps(w_10MHz)
assert abs(eps_kHz.real / eps_app - 1) < 1e-3
grain_share = abs(d / complex_eps(eps_g, sig_g, w_kHz) * eps_kHz / L)


def cubic_grain_eps(omega):
    """Finite volumes on one eighth of a periodic cell with a cubic grain."""
    half_grain, half_cell = d / 2 * 1e9, L / 2 * 1e9
    inner = half_grain - np.geomspace(half_grain / 2, 1.0, 10)
    edges = np.concatenate(([0.0], inner,
                            np.linspace(half_grain, half_cell, 6)))
    h = np.diff(edges)
    n = len(h)
    in_grain = 0.5 * (edges[1:] + edges[:-1]) < half_grain
    grain = (in_grain[:, None, None] & in_grain[None, :, None]
             & in_grain[None, None, :])
    eps = np.where(grain, complex_eps(eps_g, sig_g, omega),
                   complex_eps(eps_b, sig_b, omega))
    ids = np.arange(n**3).reshape(n, n, n)
    widths = np.meshgrid(h, h, h, indexing="ij")
    volume = widths[0] * widths[1] * widths[2]
    rows, cols, vals = [], [], []
    diagonal = np.zeros(n**3, dtype=complex)
    for axis in range(3):
        resist = widths[axis] / (2 * eps)
        face = volume / widths[axis]
        low = [slice(None)] * 3
        high = [slice(None)] * 3
        low[axis], high[axis] = slice(0, n - 1), slice(1, n)
        low, high = tuple(low), tuple(high)
        g = (face[low] / (resist[low] + resist[high])).ravel()
        a, b = ids[low].ravel(), ids[high].ravel()
        rows += [a, b]
        cols += [b, a]
        vals += [-g, -g]
        np.add.at(diagonal, a, g)
        np.add.at(diagonal, b, g)
    # axis, resist and face now refer to the field direction
    g_bottom = (face / resist)[:, :, 0].ravel()
    g_top = (face / resist)[:, :, -1].ravel()
    bottom, top = ids[:, :, 0].ravel(), ids[:, :, -1].ravel()
    diagonal[bottom] += g_bottom
    diagonal[top] += g_top
    source = np.zeros(n**3, dtype=complex)
    source[top] = g_top
    rows.append(ids.ravel())
    cols.append(ids.ravel())
    vals.append(diagonal)
    matrix = coo_matrix((np.concatenate(vals),
                         (np.concatenate(rows), np.concatenate(cols))),
                        shape=(n**3, n**3)).tocsc()
    potential = spsolve(matrix, source)
    return np.sum(g_top * (1 - potential[top])) / half_cell


eps_cube = cubic_grain_eps(w_kHz).real
face_fraction = (d / L)**2
cube_low = face_fraction * eps_kHz.real + (1 - face_fraction) * eps_b
cube_high = eps_kHz.real
assert cube_low * (1 - 1e-4) < eps_cube < cube_high * (1 + 1e-4)

# Charge of finite depth in the grains: screening and depletion
screen = np.sqrt(eps0 * eps_g * VT / (e * donors))
deplete = np.sqrt(2 * eps0 * eps_g * barrier / (e * donors))
eps_screen = L / (t / eps_b + 2 * screen / eps_g)
eps_deplete = L / (t / eps_b + 2 * deplete / eps_g)


def surface_slope(psi_surface):
    """Scaled surface field from psi'' = exp(psi) - 1, bulk to surface."""
    start = np.sign(psi_surface) * 1e-6

    def reached(x, y):
        return y[0] - psi_surface
    reached.terminal = True
    sol = solve_ivp(lambda x, y: [y[1], np.expm1(y[0])], (0, 80),
                    [start, start], events=reached, rtol=1e-10, atol=1e-13)
    return abs(sol.y_events[0][0][1])


v_period = volts / periods
psi_small = (screen / eps_g) / (t / eps_b + 2 * screen / eps_g) * v_period / VT
mean_slope = 0.5 * (surface_slope(psi_small) + surface_slope(-psi_small))
assert abs(mean_slope / psi_small - 1) < 1e-3
v_scaled = barrier / VT
cap_numeric = surface_slope(-v_scaled - 0.5) - surface_slope(-v_scaled + 0.5)
# the depletion approximation drops kT/e beside the barrier: about 2 per cent
assert abs(cap_numeric * deplete / screen - 1) < 0.03
deplete_10 = eps_g * t / (18 * eps_b)
donors_10 = 2 * eps0 * eps_g * barrier / (e * deplete_10**2)

# Degeneracy of the carriers for the free-electron mass
N_c = 2 * (m_e * kB * temp / (2 * np.pi * hbar**2))**1.5
filling = donors / N_c
fugacity = mp.findroot(lambda z: -mp.polylog(1.5, -z) - filling,
                       (0.9 * filling, 1.2 * filling))
length_factor = float(mp.sqrt(mp.re(mp.polylog(1.5, -fugacity)
                                    / mp.polylog(0.5, -fugacity))))
assert abs(length_factor**2 - 1 - filling / 2**1.5) < 0.02


# Thermionic leakage, expressed as a conductivity of the boundary
def thermionic_sigma(T):
    mean_speed = np.sqrt(8 * kB * T / (np.pi * m_e))
    flux = donors * mean_speed / 4 * np.exp(-e * barrier / (kB * T))
    return e * flux * e / (kB * T) * t


v_th = np.sqrt(kB * temp / m_e)
v_min = np.sqrt(2 * e * barrier / m_e) / v_th
flux_quad = quad(lambda u: u * np.exp(-(u**2 - v_min**2) / 2),
                 v_min, v_min + 12)[0]
flux_quad *= donors * v_th / np.sqrt(2 * np.pi) * np.exp(-v_min**2 / 2)
assert abs(e * flux_quad / VT * t / thermionic_sigma(temp) - 1) < 1e-6
leak_growth = thermionic_sigma(temp_hot) / thermionic_sigma(temp)
eps_hot = stack_eps(w_kHz, sig_b * leak_growth)


# Tunnelling below the barrier top relative to emission above it
def decay(x):
    return np.sqrt(2 * m_e * e * x) / hbar * t


def wkb(x):
    return np.exp(-2 * decay(x) + x / VT) / VT


def exact(x):
    below = barrier**2 * np.sinh(decay(x))**2 / (4 * x * (barrier - x))
    return np.exp(x / VT) / (1 + below) / VT


cuts = [1e-4, 1e-3, 1e-2, 0.1]
tunnel_wkb = quad(wkb, 0, barrier, points=cuts, limit=200)[0]
tunnel_exact = quad(exact, 0, barrier, points=cuts, limit=200)[0]
assert 0 < tunnel_exact < tunnel_wkb < 0.05

field_boundary = v_period / t


def tan_delta(eps):
    return -eps.imag / eps.real


print(f"grain size: {d*1e6:.1f} um")
print(f"boundary thickness: {t*1e9:.1f} nm")
print(f"boundary permittivity: {eps_b:.0f}")
print(f"grain permittivity: {eps_g:.0f}")
print(f"grain conductivity: {sig_g:.1f} S/m")
print(f"boundary conductivity: {sig_b:.1e} S/m")
print(f"donor density: {donors*1e-6:.1e} cm^-3")
print(f"implied grain mobility: {sig_g/(e*donors)*1e4:.2e} cm2/Vs")
print(f"barrier: {barrier:.2f} eV; temperature: {temp:.0f} K")
print(f"simple ratio eps_b*d/t: {eps_b*d/t:.0f}")
print(f"ideal apparent permittivity eps_b*(d+t)/t: {eps_app:.0f}")
print(f"static permittivity with leakage: {eps_s:.0f}")
print(f"high-frequency permittivity: {eps_inf:.2f}")
print(f"relaxation time: {tau*1e6:.3f} us")
print(f"relaxation frequency: {f_relax*1e-3:.0f} kHz")
print(f"boundary leakage frequency: {f_leak:.1f} Hz")
print(f"permittivity at 1 kHz: {eps_kHz.real:.0f}")
print(f"loss tangent at 1 kHz: {tan_delta(eps_kHz):.4f}")
print(f"grain share of voltage at 1 kHz: {grain_share:.2e}")
print(f"permittivity at 10 MHz: {eps_10MHz.real:.0f}")
print(f"cubic grains, lower estimate at 1 kHz: {cube_low:.0f}")
print(f"cubic grains, 3D solution at 1 kHz: {eps_cube:.0f}")
print(f"cubic grains, upper estimate at 1 kHz: {cube_high:.0f}")
print(f"sample: {periods} periods, thickness {thickness*1e3:.3f} mm")
print(f"sample area: {area*1e4:.1f} cm2; voltage: {volts:.1f} V")
print(f"ideal sample capacitance: {capacitance*1e9:.1f} nF")
print(f"voltage per boundary: {v_period*1e3:.1f} mV")
print(f"thermal voltage kT/e: {VT*1e3:.2f} mV")
print(f"sample voltage for kT/e per boundary: {VT*periods:.2f} V")
print(f"ideal boundary field: {field_boundary*1e-8:.3f} MV/cm")
print(f"assumed breakdown field: {breakdown*1e-8:.1f} MV/cm")
print(f"ideal sample voltage at breakdown: {breakdown*t*periods:.0f} V")
print(f"boundary t/eps_b: {t/eps_b*1e9:.3f} nm")
print(f"screening length in grain: {screen*1e9:.2f} nm")
print(f"two screening layers 2*lambda/eps_g: {2*screen/eps_g*1e9:.4f} nm")
print(f"apparent permittivity with screening: {eps_screen:.0f}")
print(f"depletion width per side: {deplete*1e9:.1f} nm")
print(f"two depletion layers 2*W/eps_g: {2*deplete/eps_g*1e9:.3f} nm")
print(f"apparent permittivity with depletion: {eps_deplete:.0f}")
print(f"depletion width for 10% reduction: {deplete_10*1e9:.2f} nm")
print(f"donor density for 10% reduction at fixed barrier: {donors_10*1e-6:.1e} cm^-3")
print(f"donors / band density of states (free mass): {filling:.2f}")
print(f"screening length factor by degeneracy: {length_factor:.3f}")
print(f"thermionic boundary conductivity: {thermionic_sigma(temp):.1e} S/m")
print(f"tunnelling / thermionic current (WKB): {tunnel_wkb:.1e}")
print(f"tunnelling / thermionic current (exact T): {tunnel_exact:.1e}")
print(f"leakage growth from 300 K to {temp_hot:.0f} K: {leak_growth:.0f}")
print(f"permittivity at 1 kHz, {temp_hot:.0f} K: {eps_hot.real:.0f}")
print(f"loss tangent at 1 kHz, {temp_hot:.0f} K: {tan_delta(eps_hot):.2f}")
print("no test failed")
```

Printed output:

```
grain size: 10.0 um
boundary thickness: 10.0 nm
boundary permittivity: 50
grain permittivity: 100
grain conductivity: 1.0 S/m
boundary conductivity: 1.0e-07 S/m
donor density: 1.0e+19 cm^-3
implied grain mobility: 6.24e-03 cm2/Vs
barrier: 0.70 eV; temperature: 300 K
simple ratio eps_b*d/t: 50000
ideal apparent permittivity eps_b*(d+t)/t: 50050
static permittivity with leakage: 50040
high-frequency permittivity: 99.90
relaxation time: 0.444 us
relaxation frequency: 359 kHz
boundary leakage frequency: 36.0 Hz
permittivity at 1 kHz: 50040
loss tangent at 1 kHz: 0.0387
grain share of voltage at 1 kHz: 2.78e-03
permittivity at 10 MHz: 164
cubic grains, lower estimate at 1 kHz: 49940
cubic grains, 3D solution at 1 kHz: 50009
cubic grains, upper estimate at 1 kHz: 50040
sample: 100 periods, thickness 1.001 mm
sample area: 1.0 cm2; voltage: 1.0 V
ideal sample capacitance: 44.3 nF
voltage per boundary: 10.0 mV
thermal voltage kT/e: 25.85 mV
sample voltage for kT/e per boundary: 2.59 V
ideal boundary field: 0.010 MV/cm
assumed breakdown field: 1.0 MV/cm
ideal sample voltage at breakdown: 100 V
boundary t/eps_b: 0.200 nm
screening length in grain: 3.78 nm
two screening layers 2*lambda/eps_g: 0.0756 nm
apparent permittivity with screening: 36321
depletion width per side: 27.8 nm
two depletion layers 2*W/eps_g: 0.556 nm
apparent permittivity with depletion: 13235
depletion width for 10% reduction: 1.11 nm
donor density for 10% reduction at fixed barrier: 6.3e+21 cm^-3
donors / band density of states (free mass): 0.40
screening length factor by degeneracy: 1.067
thermionic boundary conductivity: 2.9e-08 S/m
tunnelling / thermionic current (WKB): 7.5e-03
tunnelling / thermionic current (exact T): 1.2e-04
leakage growth from 300 K to 358 K: 74
permittivity at 1 kHz, 358 K: 49314
loss tangent at 1 kHz, 358 K: 2.69
no test failed
```
